# Gate-oxide area and breakdown lifetime: weakest-link scaling with Weibull slope 2: a program that tests the result

```python
# Result under test: an oxide made of k independent, identical patches fails
# with its first patch. If patch lifetimes are Weibull with slope beta and
# characteristic life eta0 (63.2 % failed), the whole has the same slope and
# characteristic life eta0 * k**(-1/beta): a factor 100 for k=1e4, beta=2.
# Field and temperature are the same for both areas.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import weibull_min

rng = np.random.default_rng(12345)

# Round model parameters, assumed for a thin thermal SiO2 gate oxide
slope = 2.0
area_capacitor_um2 = 100.0
area_chip_um2 = 1.0e6
life_capacitor_s = 2.0e4
thickness_nm = 4.0
field_MV_cm = 10.0
temperature_K = 398.0
gamma_cm_MV = 4.0             # life varies as exp(-gamma * field)
thickness_sigma_nm = 0.02     # patch-to-patch standard deviation
leakage_A_cm2 = 5.0e-3
series_resistance_ohm = 100.0
thermal_resistance_K_W = 50.0
activation_eV = 0.8
extrinsic_per_cm2 = 1.0
patches = int(round(area_chip_um2 / area_capacitor_um2))
char_fraction = 1.0 - np.exp(-1.0)


def area_factor(k, beta):
    """Derived ratio of small-area to large-area characteristic life."""
    return k ** (1.0 / beta)


# --- Random lifetimes: the minimum over all patches, from the definition ---
def simulate(beta, chips=2000, block=100):
    minima = []
    for _ in range(chips // block):
        minima.append(rng.weibull(beta, (block, patches)).min(axis=1))
    single = rng.weibull(beta, 1000000)
    return single, np.concatenate(minima)


simulated = {}
for beta in (1.8, 2.0, 2.2):
    single, minima = simulate(beta)
    ratio = np.quantile(single, char_fraction) / np.quantile(minima, char_fraction)
    simulated[beta] = ratio
    # sampling error of the ratio is about 1.6 %; tolerance is five times that
    assert abs(ratio / area_factor(patches, beta) - 1.0) < 0.08
    if beta == slope:
        ratio_median = np.median(single) / np.median(minima)
        ratio_tenth = np.quantile(single, 0.1) / np.quantile(minima, 0.1)
        fitted_slope = weibull_min.fit(minima, floc=0)[0]
        assert abs(ratio_median / area_factor(patches, beta) - 1.0) < 0.08
        # the 10 % point has a sampling error of about 3.5 %
        assert abs(ratio_tenth / area_factor(patches, beta) - 1.0) < 0.16
        assert abs(fitted_slope - slope) < 0.2

# --- Microscopic columns: four cells must all hold a defect ---
# Each cell fills by a Weibull law of slope 1/2; none is assumed for the patches.
cells_per_column = 4
column_area_nm2 = 1.0


def column_life(area_um2):
    """63.2 % life in units of the cell time constant."""
    columns = area_um2 * 1.0e6 / column_area_nm2

    def log_survival_plus_one(log10_time):
        occupied = -np.expm1(-np.sqrt(10.0 ** log10_time))
        return columns * np.log1p(-occupied ** cells_per_column) + 1.0

    return 10.0 ** brentq(log_survival_plus_one, -12.0, 0.0)


column_ratio = column_life(area_capacitor_um2) / column_life(area_chip_um2)
assert abs(column_ratio / area_factor(patches, slope) - 1.0) < 0.02

# --- Worked example ---
factor = area_factor(patches, slope)
life_chip_s = life_capacitor_s / factor
failed_capacitors = -np.expm1(-(life_chip_s / life_capacitor_s) ** slope)
expected_failures = patches * failed_capacitors
chance_none = (1.0 - failed_capacitors) ** patches
assert abs(chance_none - np.exp(-1.0)) < 1.0e-6
early_fraction = 1.0e-4
early_chip_s = life_chip_s * (-np.log1p(-early_fraction)) ** (1.0 / slope)

# --- Thickness variation at fixed voltage ---
log_spread = gamma_cm_MV * field_MV_cm * thickness_sigma_nm / thickness_nm
chip_spread_factor = np.exp(-slope * log_spread ** 2 / 2.0)
voltage_V = field_MV_cm * thickness_nm * 0.1     # 1 MV/cm = 0.1 V/nm
drawn_nm = rng.normal(thickness_nm, thickness_sigma_nm, patches)
drawn_field = voltage_V / drawn_nm * 10.0
drawn_life = np.exp(-gamma_cm_MV * (drawn_field - field_MV_cm))
drawn_chip_life = np.sum(drawn_life ** (-slope)) ** (-1.0 / slope)
drawn_spread_factor = drawn_chip_life * factor
# sampling error 0.2 %, second-order field term 0.1 %
assert abs(drawn_spread_factor / chip_spread_factor - 1.0) < 0.015


def mixed_survival(time):
    """Surviving fraction of many capacitors, each with its own thickness."""
    def integrand(z):
        weight = np.exp(-z * z / 2.0) / np.sqrt(2.0 * np.pi)
        return weight * np.exp(-(time * np.exp(-log_spread * z)) ** slope)
    return quad(integrand, -8.0, 8.0)[0]


mixed_capacitor = brentq(lambda t: mixed_survival(t) - np.exp(-1.0), 0.3, 3.0)
apparent_ratio = mixed_capacitor * factor / chip_spread_factor

# --- Leakage, heating and extrinsic defects ---
area_chip_cm2 = area_chip_um2 * 1.0e-8
area_capacitor_cm2 = area_capacitor_um2 * 1.0e-8
current_A = leakage_A_cm2 * area_chip_cm2
drop_V = current_A * series_resistance_ohm
field_loss = drop_V / thickness_nm * 10.0
drop_change = np.expm1(gamma_cm_MV * field_loss)
heating_K = current_A * voltage_V * thermal_resistance_K_W
k_eV = constants.k / constants.e
heat_change = np.expm1(activation_eV / k_eV
                       * (1.0 / (temperature_K + heating_K) - 1.0 / temperature_K))
extrinsic_chip = -np.expm1(-extrinsic_per_cm2 * area_chip_cm2)
extrinsic_capacitor = -np.expm1(-extrinsic_per_cm2 * area_capacitor_cm2)

print("INPUTS (round, assumed values)")
print(f"Weibull slope: {slope:.1f}")
print(f"capacitor area: {area_capacitor_um2:.0f} um2")
print(f"chip gate area: {area_chip_um2:.0f} um2")
print(f"area ratio: {patches}")
print(f"capacitor characteristic life: {life_capacitor_s:.0f} s")
print(f"oxide thickness: {thickness_nm:.1f} nm")
print(f"field: {field_MV_cm:.1f} MV/cm; oxide voltage: {voltage_V:.1f} V")
print(f"temperature: {temperature_K:.0f} K")
print("RESULT")
print(f"lifetime reduction factor: {factor:.1f}")
print(f"chip characteristic life: {life_chip_s:.1f} s")
print(f"capacitors failed at that time: {failed_capacitors:.4e}")
print(f"expected failed patches per chip: {expected_failures:.5f}")
print(f"chance of no failed patch: {chance_none:.4f}")
print(f"time to 0.01 % failed chips: {early_chip_s:.3f} s")
print("RANDOM LIFETIMES (2000 chips per slope)")
for beta in simulated:
    print(f"slope {beta:.1f}: simulated ratio {simulated[beta]:.1f},"
          f" formula {area_factor(patches, beta):.1f}")
print(f"slope 2, ratio of medians: {ratio_median:.1f}")
print(f"slope 2, ratio of 10 % points: {ratio_tenth:.1f}")
print(f"slope fitted to chip lifetimes: {fitted_slope:.3f}")
print("NEGLECTED EFFECTS")
for beta in (1.8, 2.2):
    print(f"chip life if slope is {beta:.1f}:"
          f" {life_capacitor_s / area_factor(patches, beta):.0f} s")
print(f"four-cell column model, life ratio: {column_ratio:.2f}")
print(f"field acceleration: {gamma_cm_MV:.1f} cm/MV")
print(f"thickness standard deviation: {thickness_sigma_nm:.2f} nm")
print(f"spread of log life: {log_spread:.3f}")
print(f"chip life multiplier, formula: {chip_spread_factor:.4f}")
print(f"chip life multiplier, drawn thicknesses: {drawn_spread_factor:.4f}")
print(f"capacitor-population life multiplier: {mixed_capacitor:.4f}")
print(f"apparent capacitor-to-chip ratio: {apparent_ratio:.1f}")
print(f"leakage density: {leakage_A_cm2 * 1e3:.1f} mA/cm2")
print(f"chip leakage current: {current_A * 1e6:.1f} uA")
print(f"series resistance: {series_resistance_ohm:.0f} ohm")
print(f"voltage drop: {drop_V * 1e3:.2f} mV")
print(f"field loss: {field_loss:.4f} MV/cm")
print(f"chip life change from drop: {100 * drop_change:+.2f} %")
print(f"thermal resistance: {thermal_resistance_K_W:.0f} K/W")
print(f"activation energy: {activation_eV:.1f} eV")
print(f"self-heating: {heating_K:.4f} K")
print(f"chip life change from heating: {100 * heat_change:+.3f} %")
print(f"extrinsic defect density: {extrinsic_per_cm2:.1f} per cm2")
print(f"chips with an extrinsic defect: {100 * extrinsic_chip:.3f} %")
print(f"capacitors with one: {100 * extrinsic_capacitor:.5f} %")
print("checks complete")
```

Output:

```
INPUTS (round, assumed values)
Weibull slope: 2.0
capacitor area: 100 um2
chip gate area: 1000000 um2
area ratio: 10000
capacitor characteristic life: 20000 s
oxide thickness: 4.0 nm
field: 10.0 MV/cm; oxide voltage: 4.0 V
temperature: 398 K
RESULT
lifetime reduction factor: 100.0
chip characteristic life: 200.0 s
capacitors failed at that time: 9.9995e-05
expected failed patches per chip: 0.99995
chance of no failed patch: 0.3679
time to 0.01 % failed chips: 2.000 s
RANDOM LIFETIMES (2000 chips per slope)
slope 1.8: simulated ratio 169.5, formula 166.8
slope 2.0: simulated ratio 99.0, formula 100.0
slope 2.2: simulated ratio 67.1, formula 65.8
slope 2, ratio of medians: 98.6
slope 2, ratio of 10 % points: 98.4
slope fitted to chip lifetimes: 1.986
NEGLECTED EFFECTS
chip life if slope is 1.8: 120 s
chip life if slope is 2.2: 304 s
four-cell column model, life ratio: 100.91
field acceleration: 4.0 cm/MV
thickness standard deviation: 0.02 nm
spread of log life: 0.200
chip life multiplier, formula: 0.9608
chip life multiplier, drawn thicknesses: 0.9589
capacitor-population life multiplier: 1.0014
apparent capacitor-to-chip ratio: 104.2
leakage density: 5.0 mA/cm2
chip leakage current: 50.0 uA
series resistance: 100 ohm
voltage drop: 5.00 mV
field loss: 0.0125 MV/cm
chip life change from drop: +5.13 %
thermal resistance: 50 K/W
activation energy: 0.8 eV
self-heating: 0.0100 K
chip life change from heating: -0.059 %
extrinsic defect density: 1.0 per cm2
chips with an extrinsic defect: 0.995 %
capacitors with one: 0.00010 %
checks complete
```
